# Capacitor area and characteristic lifetime under Weibull breakdown

## The problem

Small capacitors with a hafnium dioxide gate stack are held at a constant voltage until they break down. Their breakdown times follow the Weibull law: the fraction that has failed by time \(t\) is

\[
F(t)=1-\exp\!\left[-\left(\frac{t}{\eta}\right)^{\beta}\right],\qquad \beta=1.5 .
\]

The number \(\beta\) is the Weibull slope and \(\eta\) is the characteristic lifetime. Setting \(t=\eta\) gives \(F(\eta)=1-e^{-1}\), whatever the slope, so \(\eta\) is the time by which about 63 percent of the capacitors have failed.

Each small capacitor is a square of side 100 nm, with area \(1.0\times10^{-10}\) cm², and \(\eta=1.0\times10^{7}\) s. A large capacitor of the same stack has an area of \(1.0\times10^{-4}\) cm², larger by a factor \(N=10^6\). It is held at the same voltage and temperature. What is its characteristic lifetime \(\eta_N\)?

Assume that the first local breakdown ends the life of a capacitor, that the film is equally good everywhere, and that patches of the film fail independently of one another.

## A tempting solution

The large capacitor contains a million patches, each equivalent to one small capacitor. Any one of them can cause the failure. Breakdowns therefore arrive a million times as often, and the waiting time for the first is a million times shorter:

\[
\eta_N\overset{?}{=}\frac{\eta}{N}=\frac{10^{7}\ \text{s}}{10^{6}}=10\ \text{s}.
\]

## Where it fails

The first two sentences of this argument are right. The fault is in the third, which treats the breakdown rate of a patch as one fixed number, about \(1/\eta\), valid at all times.

To see what the rate really does, let \(S(t)=1-F(t)\) be the probability that a patch survives to time \(t\). The hazard rate \(h(t)\) is defined so that \(h(t)\,dt\) is the probability that a patch still intact at \(t\) fails in the next interval \(dt\). The fraction failing in that interval is \(-S'(t)\,dt\), and dividing by the fraction still intact gives

\[
h(t)=-\frac{S'(t)}{S(t)}=-\frac{d}{dt}\ln S(t).
\]

For the Weibull law \(\ln S=-(t/\eta)^\beta\), so

\[
h(t)=\frac{\beta}{\eta}\left(\frac{t}{\eta}\right)^{\beta-1}.
\]

The rate is constant for \(\beta=1\). For \(\beta=1.5\) it grows as \(\sqrt t\): the film wears out, and a young patch is less likely to fail in the next second than an old one. The large capacitor fails early, when its patches are young. The tempting solution gives them the failure rate of old patches, and so makes the lifetime too short.

The size of the error can be seen by testing the answer. At 10 s each patch has \(t/\eta=10^{-6}\), and its failure probability is very nearly \((10^{-6})^{1.5}=10^{-9}\). A million patches then give an expected number of failures of \(10^{6}\times10^{-9}=10^{-3}\). About one large capacitor in a thousand has failed at 10 s, not 63 percent of them.

## The right solution

The large capacitor is intact at time \(t\) if every one of its \(N\) patches is intact. The patches are independent, so their survival probabilities multiply:

\[
S_N(t)=[S(t)]^N=\left\{\exp\!\left[-\left(\frac{t}{\eta}\right)^\beta\right]\right\}^N
=\exp\!\left[-N\left(\frac{t}{\eta}\right)^\beta\right].
\]

The characteristic lifetime \(\eta_N\) is the time at which this equals \(e^{-1}\). The exponent must then be \(-1\):

\[
N\left(\frac{\eta_N}{\eta}\right)^\beta=1 .
\]

Divide by \(N\) and take the power \(1/\beta\) of both sides:

\[
\boxed{\;\eta_N=\eta\,N^{-1/\beta}\;}
\]

With \(1/\beta=2/3\) and \(N=10^6\),

\[
\frac{\eta}{\eta_N}=(10^6)^{2/3}=10^{4},\qquad
\eta_N=\frac{10^7\ \text{s}}{10^4}=10^3\ \text{s}.
\]

An area larger by one million reduces the characteristic lifetime by ten thousand: from \(10^7\) s (115.7 days) to \(10^3\) s (16.7 minutes). The algebra contains only ratios of times and areas, so no physical constant enters and the result is the same in any system of units.

The hazard rate confirms this answer and repairs the tempting argument. At \(t=10^3\) s a patch has \(t/\eta=10^{-4}\), and its rate is lower than at \(t=\eta\) by the factor \((10^{-4})^{0.5}=10^{-2}\). A million patches, each failing at one hundredth of the rate, give \(10^6\times10^{-2}=10^4\) times the rate of one patch at \(t=\eta\). The survival probability \(S_N\) has the Weibull form with the same \(\beta\), and the hazard rate of a Weibull law at its characteristic lifetime is \(\beta\) divided by that lifetime. A rate \(10^4\) times higher there therefore means a lifetime \(10^4\) times shorter, as found.

A simulation shows the mechanism without the formula for \(\eta_N\). For each of 400 large capacitors, a million breakdown times were drawn from the patch distribution and the earliest was kept. The time by which a fraction \(1-e^{-1}\) of the 400 had failed was 1071 s, with a standard error of 4.4 percent. This is 1.6 standard errors above 1000 s, an ordinary sampling deviation, and it rules out 10 s.

## What the result means

**The slope does not change.** Putting \(\eta_N\) into the survival probability gives

\[
S_N(t)=\exp\!\left[-\left(\frac{t}{\eta_N}\right)^\beta\right],
\]

a Weibull law with the same \(\beta\). The whole distribution is compressed in time by one factor, so every measure of lifetime falls by \(10^4\). The median solves \((t/\eta)^\beta=\ln2\), which gives \(t=\eta(\ln 2)^{2/3}=7.83\times10^6\) s for the small capacitor and 783 s for the large one. The means are \(9.03\times10^6\) s and 903 s.

**The large capacitor samples the early failures of the small ones.** At \(t=\eta_N\) we have \((t/\eta)^\beta=1/N\), so the fraction of small capacitors that has failed is

\[
F(\eta_N)=1-e^{-1/N}\simeq\frac1N=10^{-6}.
\]

A test of large capacitors lasting minutes thus tells when one small capacitor in a million will fail, which would otherwise need millions of small samples. This is the practical use of area scaling.

**Steps in area.** Each factor of ten in area costs a factor \(10^{2/3}=4.64\) in lifetime. A hundredfold area gives \(4.64\times10^5\) s, and a ten-thousandfold area gives \(2.15\times10^4\) s.

**Other slopes.** For \(\beta=1\) the hazard rate is constant and the formula gives \(\eta_N=\eta/N\); this is the case in which the tempting solution is correct. As \(\beta\to\infty\) the factor \(N^{1/\beta}\) tends to 1: all patches fail at nearly the same time, and having more of them hardly matters. For \(\beta<1\) the hazard rate falls with time, early failures dominate, and the lifetime drops by more than the area ratio.

**Correlated patches.** If all patches of one capacitor broke down at the same moment, the first failure would come no earlier than that of a single patch, and area would have no effect. Independence is what gives the large capacitor its million separate chances to fail.

## How much depends on the Weibull law

The multiplication of survival probabilities holds for any patch distribution. Setting \(S^N=e^{-1}\) gives \(S=e^{-1/N}\), so in general \(\eta_N\) is the time at which

\[
F(\eta_N)=1-e^{-1/N}.
\]

The factor \(10^4\) therefore depends on the shape of \(F\) down to one failure in a million, a region that tests on a few dozen small capacitors do not reach.

A lognormal law shows how strong this dependence is. Give it the same standard deviation of \(\ln t\) as the Weibull law. To find that number, set \(x=(t/\eta)^\beta\). The probability that \(x\) exceeds a given value is \(e^{-x}\), so \(x\) is exponentially distributed, and

\[
\ln t=\ln\eta+\frac{1}{\beta}\ln x .
\]

The variance of \(\ln x\) for an exponential variable is \(\pi^2/6\). It follows from \(\langle x^{s}\rangle=\int_0^\infty x^s e^{-x}dx=\Gamma(1+s)\): the second derivative of \(\ln\langle e^{s\ln x}\rangle\) at \(s=0\) is the variance of \(\ln x\), and for \(\ln\Gamma(1+s)\) it equals \(\sum_{n\ge1}1/n^2=\pi^2/6\). The standard deviation of \(\ln t\) is thus

\[
\sigma=\frac{\pi}{\sqrt6\,\beta}=0.855 .
\]

For lognormal patches with this \(\sigma\), the same million-fold area reduces the characteristic lifetime by a factor of 78 instead of 10 000. The two laws have equal spread, but the lognormal one has far fewer very early failures.

## The real gate stack

Take the stack to be 3.0 nm of HfO₂ (relative permittivity 20) on 0.8 nm of SiO₂ (3.9), with 2.0 V across the two layers. Without charge at their interface the displacement is continuous, so the field in SiO₂ is \(20/3.9\) times that in HfO₂. The two voltage drops add up to 2.0 V, hence

\[
E_{\mathrm{HfO_2}}=\frac{2.0\ \text{V}}{3.0\ \text{nm}+0.8\ \text{nm}\times 20/3.9}=2.82\ \text{MV/cm},
\]

and \(E_{\mathrm{SiO_2}}=14.4\) MV/cm. The thicknesses are roughly typical of hafnium-based transistors, and a slope between one and two is a reasonable rough range for such thin films. The voltage, and with it the interlayer field, is about twice a normal operating value, as befits an accelerated test. The interlayer field is above the roughly 10 MV/cm at which thick SiO₂ films break down. The lifetime of \(10^7\) s is a value chosen for the arithmetic, and a real stack at this voltage may not reach it. For the illustrative parameters chosen below, the largest change comes from giving up one constant slope: in the two-layer model the factor moves from 10 000 to about 2000.

The following estimates change one assumption at a time. Their parameters are illustrative.

**Error in the slope.** Since \(\eta/\eta_N=10^{6/\beta}\), the slope sits in an exponent. A slope of 1.4 gives a factor of 19 300, and 1.6 gives 5600. An uncertainty of 0.1 in \(\beta\) changes the answer by nearly a factor of two.

**Leakage through a series resistance.** Tunnelling current of 1.0 A/cm² through \(10^{-4}\) cm² is \(10^{-4}\) A. Across a series resistance of 100 ohm it takes 10 mV from the large capacitor and a negligible voltage from the small one. Suppose that lifetime varies as \(V^{-40}\), a steep dependence of the kind used for thin gate oxides. The large capacitor then lives longer by \((1.99/2.00)^{-40}=1.22\), and the area factor falls to 8200. The current density is an assumed value, and the result depends steeply on it: 8 A/cm² takes 80 mV and brings the factor to \(10^4\times0.96^{40}\approx1950\). The real leakage of so thin a stack at 2.0 V depends strongly on polarity, and for electrons injected from the silicon it can be far above 1 A/cm². The series drop then becomes the dominant correction and must be measured.

**Uneven thickness.** Let the thicknesses of both layers vary in proportion, with a standard deviation of 1.0 percent, over distances larger than the small capacitor but much smaller than the large one. If lifetime varies as the field to the power \(-40\), the local lifetime is \(\eta e^{sz}\), with \(s=40\times0.01=0.40\) and \(z\) a standard normal variable. In the large capacitor the exponents \((t/\eta)^\beta e^{-\beta sz}\) of all patches add up, so their average counts:

\[
\langle e^{-\beta sz}\rangle=e^{\beta^2s^2/2}=e^{0.18}.
\]

This acts like extra area and shortens \(\eta_N\) by \(e^{0.18/1.5}=e^{0.12}=1.13\). The mixed population of small capacitors also has a slightly shifted characteristic lifetime, by less than one percent. Together they give a factor of 11 400.

In this estimate 1.5 is the local slope. The thickness spread also broadens the breakdown times of the small capacitors, and a Weibull fit to the mixed population gives a lower slope, about 1.26. Scaling with that fitted slope would predict a factor near 58 000, about five times too large.

**Weak edges.** Suppose that a band 5 nm wide along the edge has twice the hazard per area. It covers \(1-0.9^2=0.19\) of the small capacitor, which then behaves as if its area were 1.19 times larger. For the large capacitor the band is negligible. The effective area ratio is \(10^6/1.19\), and its power \(2/3\) is 8900.

**Two layers that fail separately.** With the parameters chosen here this is the largest of the five effects; the ranking depends on those parameters. Divide the area into cells of 1 nm², and let a cell break down when both its SiO₂ and its HfO₂ part have failed, independently. The HfO₂ part has slope 1.5. The SiO₂ part has slope 0.8 and a characteristic lifetime of \(10^5\) s per cell, so that it has failed by time \(t\) with probability

\[
p(t)=1-e^{-y},\qquad y=\left(\frac{t}{10^5\ \text{s}}\right)^{0.8}.
\]

Keep the small capacitor at \(\eta=10^7\) s. At that time \(y=100^{0.8}\approx40\), so \(p\) is practically 1 and the small capacitor shows the slope 1.5 of the HfO₂. At earlier times a cell is protected while its SiO₂ is still intact. Its failure probability is the product of \(p(t)\) and the HfO₂ failure probability, which is small and proportional to \(t^{1.5}\). The expected number of failed cells in the small capacitor is therefore \((t/\eta)^{1.5}p(t)\), which equals 1 at \(t=\eta\), as it must. The large capacitor has \(N\) times as many cells, and because each fails with a very small probability, its survival probability is \(e^{-1}\) when the expected number is 1. The condition for \(\eta_N\) becomes

\[
N\left(\frac{\eta_N}{\eta}\right)^{1.5}p(\eta_N)=1 .
\]

The solution is \(\eta_N=5060\) s. To check it, \((5.06\times10^{-4})^{1.5}=1.14\times10^{-5}\), while \(y=0.092\) gives \(p=0.088\), and \(10^6\times1.14\times10^{-5}\times0.088=1.0\). The area factor is about 2000, five times smaller than the simple law predicts.

The reason is visible in the local slope, the logarithmic derivative of the left side with respect to time. The first factor contributes 1.5. For the second, \(dy/d\ln t=0.8\,y\), so

\[
\frac{d\ln p}{d\ln t}=\frac{e^{-y}}{1-e^{-y}}\,0.8\,y=\frac{0.8\,y}{e^{y}-1}.
\]

At \(y=0.092\) this is 0.76, and the slope at the lifetime of the large capacitor is 2.26 instead of 1.5. A steeper slope means fewer early failures and a weaker effect of area. If the SiO₂ cells fail quickly instead, with a characteristic lifetime of 1 s, then \(p\) is practically 1 at both lifetimes and the factor returns to 10 000.

This last model leaves out the rise of the field in one layer when the other has failed. The omission is serious: if failed SiO₂ carried no voltage, the field in the HfO₂ would rise from 2.82 to 6.7 MV/cm, and the HfO₂ would fail much sooner. With the field power \(-40\) used above, its ageing would speed up by about \(10^{15}\). For the same cell parameters the small capacitor would then last about 1 s and the area factor would rise to about \(8\times10^5\); with the HfO₂ lifetime rescaled to keep \(\eta=10^7\) s it would be about 1400. Even the direction of the change depends on the omitted coupling. The number therefore illustrates how a changing slope alters area scaling and is no estimate for a real stack. The model does show what to measure: breakdown times on capacitors of several areas between the two extremes. If one slope of 1.5 fits them all, and the lifetimes fall by 4.64 per decade of area, the factor of ten thousand is supported over the measured range. The main computed values are listed in the numerical output.

## Calculated quantities

```
Weibull slope: 1.50
small capacitor side: 100 nm, area 1.0e-10 cm2
large capacitor side: 100000 nm, area 1.0e-04 cm2
area ratio: 1.000e+06
area x 1e+00: characteristic lifetime 1.0000e+07 s
area x 1e+01: characteristic lifetime 2.1544e+06 s
area x 1e+02: characteristic lifetime 4.6416e+05 s
area x 1e+04: characteristic lifetime 2.1544e+04 s
area x 1e+06: characteristic lifetime 1.0000e+03 s
lifetime reduction factor: 10000.0000
reduction per decade of area: 4.6416
small lifetime converted: 115.7 days
large lifetime converted: 16.67 minutes
median lifetime, small: 7.8322e+06 s
median lifetime, large: 7.8322e+02 s
mean lifetime, small: 9.0275e+06 s
mean lifetime, large: 9.0275e+02 s
small capacitors failed at large lifetime: 1.0000e-06
simulated large capacitors: 400
simulated large lifetime: 1071.0 s
relative standard error of simulation: 4.4 %
simulated slope of large capacitors: 1.504
lognormal standard deviation of ln t: 0.855
lognormal area factor: 77.7
voltage across dielectric: 2.0 V
HfO2: 3.0 nm, permittivity 20.0
SiO2: 0.8 nm, permittivity 3.9
field in HfO2: 2.82 MV/cm
field in SiO2: 14.44 MV/cm
factor if slope is 1.4: 19307
factor if slope is 1.6: 5623
voltage acceleration exponent: 40
leakage 1.0 A/cm2, series resistance 100 ohm
voltage drop, large capacitor: 10.00 mV
factor with series resistance: 8183
thickness spread: 1.0 %
spread of local log lifetime: 0.40
factor with thickness spread: 11361
edge band width: 5.0 nm, hazard per area doubled
factor with weak edge: 8906
two-layer model: interlayer cell slope 0.8, cell 1 nm2
slow interlayer, cell lifetime: 1.0e+05 s
slow interlayer, large lifetime: 5061.3 s
slow interlayer, slope at that time: 2.264
slow interlayer, area factor: 1976
fast interlayer, cell lifetime: 1.0 s
fast interlayer, area factor: 10000.0
```
